# Stretched-exponential threshold drift: limits and scaling

**Problem.** A model amorphous silicon transistor is stressed at $T$ = 340 K from $t=0$. Derive its threshold drift, find the regimes and crossovers, and compute the time to a shift of 1 V.

**Premises.**

- Hydrogen is all mobile at $t=0$, with diffusivity $D_0$. Traps capture it at total rate $\nu$ and remain sparsely occupied.
- Trap depths $E\ge0$ have probability density $p=e^{-E/k_BT_0}/k_BT_0$ and release rate $r=\nu e^{-E/k_BT}$.
- With mobile fraction $f(t)$, the diffusivity is $D=D_0f$. Unreacted sites, of density $N$, obey $dN/dt=-KfN$ without depleting the hydrogen.
- Each reacted site adds the same threshold shift, so $\Delta V=V_\infty y$ with $y=1-N/N_0$.

The assumed, temperature-independent parameters are $T_0$ = 600 K, $\nu$ = 10¹⁰ s⁻¹, $K$ = 100 s⁻¹ and $V_\infty$ = 4 V. All numerical results belong to this model.

## 1. Dimensional analysis

The five quantities $t$, $\nu$, $K$, $k_BT$, $k_BT_0$ involve two dimensions, time and energy. Hence $y$ depends on three groups:

$$\nu t,\qquad \varepsilon=K/\nu,\qquad b=T/T_0 .$$

## 2. The rate law

The trapped fraction per unit energy obeys $\dot h=\nu pf-rh$, with $f+\int h\,dE=1$. Laplace transformation, with $\sigma=s/\nu$ and $x=r/\nu$, gives

$$\tilde f(s)=\frac1{s(1+J)},\qquad J=\int_0^1\frac{b\,x^{b-1}}{x+\sigma}\,dx. \tag{1}$$

For $b<1$, write $J$ as the integral to infinity minus the part beyond $x=1$:

$$J=A\sigma^{b-1}-\frac b{1-b}+O(\sigma),\qquad A=\frac{\pi b}{\sin\pi b}=\Gamma(1+b)\Gamma(1-b).$$

The transform of $\ln(N_0/N)$ is $K\tilde f/s$. Expanding it at small $\sigma$ and inverting with $s^{-a}\to t^{a-1}/\Gamma(a)$ gives, for $\nu t\gg1$,

$$\ln\frac{N_0}{N}=\frac{\varepsilon(\nu t)^b}{G}\left[1+B(\nu t)^{b-1}+\dots\right], \tag{2}$$

$$G=A\,\Gamma(1+b),\qquad B=\frac{(2b-1)\,\Gamma(1+b)}{(1-b)\,A\,\Gamma(2b)}.$$

At leading order, therefore, $D=D_0(b/G)(\nu t)^{b-1}$ and $dN/dt=-Ct^{b-1}N$, where $C=\varepsilon b\nu^b/G$ has dimension time$^{-b}$. Integration gives

$$\boxed{N=N_0e^{-(t/\tau)^b},\qquad \tau=\left(\frac bC\right)^{1/b}=\frac1\nu\left(\frac G\varepsilon\right)^{1/b}} \tag{3}$$

for $b<1$ and $(\nu t)^{1-b}\gg1$.

## 3. Regimes in time

Put $u=(t/\tau)^b$. Under (3), the logarithmic slope is

$$n=\frac{d\ln y}{d\ln t}=\frac{bu}{e^u-1}.$$

**Before trapping, $\nu t\ll1$.** At large $\sigma$, $J\simeq1/\sigma$ and (1) gives $f=1-\nu t+\dots$, so

$$\ln(N_0/N)=Kt\,(1-\nu t/2+\dots). \tag{4}$$

The first crossover, out of this linear law, lies at $t\sim1/\nu$.

**Power law, $\nu t\gg1$ and $u\ll1$.** Expanding the exponential,

$$y=u\,(1-u/2+\dots),\qquad n=b\,(1-u/2+\dots).$$

**Second crossover, $t=\tau$.** The rate $dy/d\ln t=bue^{-u}$ peaks at $u=1$ with value $b/e$. With $z=b\ln(t/\tau)$,

$$y=1-e^{-1}+e^{-1}\left(z-z^3/6+\dots\right),$$

so the drift is logarithmic in time for $|\ln(t/\tau)|\ll1/b$.

**Saturation, $u\gg1$.** Here $n=bue^{-u}(1+e^{-u}+\dots)$. The instantaneous decay time $-N/\dot N=(\tau/b)(t/\tau)^{1-b}$ grows without bound, so the approach to $V_\infty$ is slower than any simple exponential.

## 4. Regimes in reaction rate

**Slow reaction, $\varepsilon\ll1$.** At fixed $b<1$, $\nu\tau\gg1$ and $\tau\propto K^{-1/b}$. The relative correction in (2) at $t=\tau$ is

$$\delta=B\,(\varepsilon/G)^{(1-b)/b}.$$

**Fast reaction, $\varepsilon\gg1$.** The sites react before the hydrogen is trapped. Equation (4) becomes

$$\ln(N_0/N)=Kt-(Kt)^2/2\varepsilon+\dots,$$

a simple exponential at leading order. The crossover is $\varepsilon\sim1$, where the reaction time $1/K$ meets the trapping time $1/\nu$.

## 5. Regimes in temperature

**Cold, $b\ll1$.** The series $\ln\Gamma(1+b)=-\gamma b+\pi^2b^2/12+\dots$, with Euler's constant $\gamma$, gives $\ln G=-\gamma b+\pi^2b^2/4+\dots$. Then (3) yields

$$\ln\nu\tau=\frac{E_a}{k_BT}-\gamma+\frac{\pi^2}{4}b+\dots,\qquad E_a=k_BT_0\ln\frac1\varepsilon .$$

For $\varepsilon\ll1$ this is an Arrhenius law whose activation energy is set by the tail width and $\varepsilon$.

**Near $T_0$.** As $b\to1$ from below, $B\to1$, so the correction in (2) is small when $(1-b)\ln\nu t\gg1$. The crossover lies at

$$T_0-T\sim T_0/\ln\nu t .$$

**Hot, $b>1$.** Now $J(0)=b/(b-1)$ is finite, and $f$ tends to $(b-1)/(2b-1)$. The decay rate tends to the constant $K(b-1)/(2b-1)$, which is $(K/2)(1-1/2b+\dots)$ for $b\gg1$, the correction being inversely proportional to $b$.

## 6. Numbers at 340 K

The groups are $b$ = 0.567 and $\varepsilon$ = 1 × 10⁻⁸, with $G$ = 1.62 and $B$ = 0.160. The crossovers in time lie at $1/\nu$ = 1 × 10⁻¹⁰ s and $\tau$ = 3.07 × 10⁴ s, where $\delta$ = 8.5 × 10⁻⁸. For an observation time equal to this $\tau$, the thermal crossover lies about 18 K below $T_0$.

The cold-limit activation energy is $E_a$ = 0.952 eV. Doubling $K$ divides $\tau$ by 3.40. The steepest drift, $V_\infty b\ln10/e$, is 1.92 V per decade.

| $t$ (s) | $\Delta V$ (V) | Power law $V_\infty u$ (V) | Slope $n$ |
|---|---|---|---|
| 100 | 0.153 | 0.156 | 0.556 |
| 10000 | 1.64 | 2.12 | 0.430 |
| 100000 | 3.43 | 7.81 | 0.183 |

Inverting (3) at the allowed fraction $y_L$ gives the lifetime

$$t_L=\tau\left[-\ln(1-y_L)\right]^{1/b}=\tau\,y_L^{1/b}\left(1+\frac{y_L}{2b}+\dots\right).$$

For $y_L$ = 0.25, the power law gives 2660 s and the first correction raises this to 3250 s. The full expression gives **$t_L$ = 3410 s**. Because $-\ln(1-y_L)>y_L$, the power law underestimates the lifetime given by (3).